\section*{Minimum Width for a Bound State Beside One Finite Oxide Barrier}

\section{Problem}

An electron moves along $x$ in a thin oxide channel. A hard wall stands at $x=0$ and a second oxide begins at $x=L$:
\begin{equation}
V(x)=\begin{cases}\infty, & x<0,\\ 0, & 0<x<L,\\ V_0>0, & x>L.\end{cases}
\end{equation}
The effective mass is $m_w$ in the channel and $m_b$ in the barrier. The barrier is flat and so thick that it may be taken as unlimited, and the electron has no motion parallel to the layers. The one-band equation is
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dx}\left(\frac{1}{m(x)}\frac{d\psi}{dx}\right)+V(x)\psi=E\psi .
\label{eq:se}
\end{equation}
How wide must the channel be to hold a bound state, and how does this width depend on $m_b$?

For numbers, take an indium-oxide channel between SiO$_2$, treated as the hard wall, and a gallium-rich In--Ga--Zn oxide barrier. Rough typical values are $m_w=0.20\,m_0$, $m_b=0.34\,m_0$ and $V_0=0.40$ eV, where $m_0$ is the free-electron mass.

\section{A tempting solution}

Let $k=\sqrt{2m_wE}/\hbar$ and $\kappa=\sqrt{2m_b(V_0-E)}/\hbar$. The wave is $\sin kx$ in the channel and decays as $e^{-\kappa(x-L)}$ in the barrier. Continuity of $\psi$ and of $\psi'/m$ gives
\begin{equation}
\tan kL=-\frac{m_b}{m_w}\frac{k}{\kappa}.
\label{eq:tan}
\end{equation}
With two hard walls the ground state would have $kL=\pi$. A finite barrier lets the wave leak out a little, so one expands the tangent about $\pi$, $\tan kL\approx kL-\pi$, and replaces $\kappa$ by its value for a deep level, $\kappa_0=\sqrt{2m_bV_0}/\hbar$:
\begin{equation}
k(L+\delta)\approx\pi,\qquad \delta=\frac{m_b}{m_w\kappa_0}.
\end{equation}
The channel thus seems wider by a penetration length $\delta$. Define $k_0=\sqrt{2m_wV_0}/\hbar$, so that $\kappa_0=k_0\sqrt{m_b/m_w}$ and $\delta=\sqrt{m_b/m_w}/k_0$. The level is bound while $E<V_0$, that is, while $k<k_0$. This gives
\begin{equation}
L>\frac{\pi-\sqrt{m_b/m_w}}{k_0}\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}
With $k_0=1.449$ nm$^{-1}$ the supposed minimum is $(3.142-1.304)/1.449=1.27$ nm. It would be 1.68 nm for $m_b=0.10\,m_0$ and 0.62 nm for $m_b=1.00\,m_0$, a strong dependence on the barrier mass.

\section{Where it fails}

Equation (\ref{eq:tan}) is correct. The fault lies in the two approximations made after it. Replacing $\kappa$ by $\kappa_0$ needs a level far below the barrier top, and expanding the tangent needs $(m_b/m_w)k/\kappa\ll1$. The result is then applied to a level at the top, where both conditions fail.

As $E\to V_0$, the true $\kappa$ goes to zero. The decay length $1/\kappa$ grows without limit, and so does the right-hand side of (\ref{eq:tan}), which was assumed small. The phase $kL$ is then near $\pi/2$, where the tangent diverges, and not near $\pi$. A further sign of trouble is that (\ref{eq:wrong}) becomes negative for $m_b>\pi^2m_w$, which would mean that a channel of no width binds an electron.

\section{Correct solution}

\subsection{Matching}

Integrate (\ref{eq:se}) over a small interval around $x=L$. The terms $V\psi$ and $E\psi$ are finite, so their integrals vanish with the interval, and $\psi'/m$ must be continuous. With $\psi=A\sin kx$ in the channel and $\psi=Be^{-\kappa(x-L)}$ in the barrier,
\begin{align}
A\sin kL&=B,\\
\frac{A\,k\cos kL}{m_w}&=-\frac{\kappa B}{m_b}.
\end{align}
Dividing the second line by the first and multiplying by $m_w$ gives
\begin{equation}
k\cot kL=-\frac{m_w}{m_b}\,\kappa .
\label{eq:match}
\end{equation}
The division is allowed: $\sin kL=0$ would make $B=0$, and the second line would then require $A=0$.

Other energies give no bound state. For $E<0$ the sine becomes $\sinh qx$ with real $q>0$, and for $E=0$ it becomes $x$. Both have positive $\psi'/\psi$ at $L$, while a decaying tail needs a negative value. For $E\ge V_0$ the barrier solution does not decay, so it cannot be normalized.

\subsection{When a solution exists}

Define
\begin{equation}
f(E)=k\cot kL+\frac{m_w}{m_b}\kappa .
\end{equation}
A bound state is a zero of $f$ with $0<E<V_0$. With $\theta=kL$, the first term changes with $k$ as
\begin{equation}
\frac{d}{dk}(k\cot kL)=\cot\theta-\frac{\theta}{\sin^2\theta}
=\frac{\sin2\theta-2\theta}{2\sin^2\theta}<0,
\end{equation}
because $\sin 2\theta<2\theta$ for $\theta>0$. The second term also falls as $E$ rises. Hence $f$ decreases steadily on each interval between the poles $\theta=\pi,2\pi,\dots$ and has at most one zero there.

On the first interval, $f$ starts at $1/L+(m_w/m_b)\kappa_0>0$. If $k_0L<\pi$, the interval ends at the barrier top, where $\kappa=0$ and
\begin{equation}
f(V_0)=k_0\cot k_0L .
\end{equation}
A zero below the top exists if and only if this is negative, that is, if $k_0L>\pi/2$. If $k_0L\ge\pi$, $f$ falls to $-\infty$ at $\theta=\pi$ and a zero is certain. At $k_0L=\pi/2$ the zero sits at $E=V_0$, where the tail is constant and not normalizable, so the inequality is strict:
\begin{equation}
\boxed{\,L>L_{\min}=\frac{\pi}{2k_0}=\frac{\pi\hbar}{2\sqrt{2m_wV_0}}\,}
\label{eq:lmin}
\end{equation}

The barrier mass has dropped out. It enters (\ref{eq:match}) through $\kappa/m_b\propto\sqrt{(V_0-E)/m_b}$, which vanishes at the barrier top for every finite $m_b$. Physically, the wave outside is flat at threshold, so $\psi'/m$ is zero at the interface whatever mass divides it. The channel must hold a quarter wave, from a node at the hard wall to a crest at the interface.

On the second interval, $f$ starts at $+\infty$ and reaches zero below the top if $k_0L>3\pi/2$. There is therefore one bound state for $L_{\min}<L\le3L_{\min}$.

\subsection{Numbers}

With $\hbar^2/2m_0=0.03810$ eV nm$^2$,
\begin{equation}
k_0=\sqrt{\frac{0.20\times0.40}{0.03810}}\ \text{nm}^{-1}=1.449\ \text{nm}^{-1},
\qquad
L_{\min}=\frac{1.571}{1.449}\ \text{nm}=1.08\ \text{nm},
\end{equation}
or 10.8 \AA. Direct diagonalization of (\ref{eq:se}) on a grid, with the effect of a distant outer wall extrapolated away, gives a threshold of 1.084 nm for each of $m_b=0.10$, 0.34 and $1.00\,m_0$. For all three masses it finds 0, 1, 1 and 2 bound states at $L/L_{\min}=0.9$, 1.1, 2.9 and 3.1. This contradicts (\ref{eq:wrong}), which predicts a state at $0.9L_{\min}=0.98$ nm for the heaviest mass and none at $1.1L_{\min}=1.19$ nm for the lightest.

\section{Where the barrier mass does matter}

\subsection{Binding energy}

Once $L>L_{\min}$, the binding energy $V_0-E$ depends on $m_b$. At fixed $E$ and $L$, a larger $m_b$ lowers the second term of $f$, so the zero moves to lower energy and the binding grows. For a channel of 2.0 nm the binding is 135, 176 and 208 meV for $m_b=0.10$, 0.34 and $1.00\,m_0$.

Just above threshold the dependence can be found in closed form. Let $d=L-L_{\min}$ with $k_0d\ll1$ and $(m_b/m_w)k_0d\ll1$. The definitions of $k$ and $\kappa$ give
\begin{equation}
k^2=k_0^2-\frac{m_w}{m_b}\kappa^2 ,
\end{equation}
so $k$ differs from $k_0$ in second order in $\kappa$. To first order in $d$, then, $kL=k_0(L_{\min}+d)=\pi/2+k_0d$ and $\cot kL=-k_0d$. Equation (\ref{eq:match}) gives
\begin{equation}
\kappa=\frac{m_b}{m_w}k_0^2d ,
\end{equation}
and, using $V_0=\hbar^2k_0^2/2m_w$,
\begin{equation}
V_0-E=\frac{\hbar^2\kappa^2}{2m_b}
=\frac{m_b}{m_w}\,\frac{\hbar^2k_0^2}{2m_w}\,(k_0d)^2
=V_0\frac{m_b}{m_w}(k_0d)^2 .
\label{eq:weak}
\end{equation}
The mass sets how fast the binding grows, while the starting point is common to all masses. At $L=1.01L_{\min}$ we have $k_0d=0.01571$, and (\ref{eq:weak}) gives $400\times1.70\times(0.01571)^2=0.168$ meV. The full equation (\ref{eq:match}) gives 0.161 meV, so the leading law is 4\% above it. The decay length $1/\kappa$ is about 26 nm, so such a state lies mostly in the barrier. Binding equal to $k_BT=25.9$ meV at 300 K needs $L=1.26$ nm.

\subsection{Motion along the layers}

Suppose the electron has in-plane wavevector $q$, which is conserved if the layers are uniform. This adds $\varepsilon=\hbar^2q^2/2m_w$ to the channel floor and $\hbar^2q^2/2m_b=\varepsilon m_w/m_b$ to the barrier top. The step seen by the motion along $x$ becomes
\begin{equation}
V_{\text{eff}}=V_0-\varepsilon\left(1-\frac{m_w}{m_b}\right),
\end{equation}
which replaces $V_0$ in (\ref{eq:lmin}) as long as it is positive. The threshold now contains $m_b$, unless the two masses are equal. For $\varepsilon=k_BT$ the step falls by $25.9\times0.412=10.7$ meV and the minimum width rises by 1.4\%, to 1.10 nm.

\subsection{A barrier of finite thickness}

Let the barrier end at a second hard wall at $x=L+D$. Every state is then normalizable, and the useful question is when the lowest level lies below $V_0$. At $E=V_0$ the barrier equation is $\psi''=0$. The solution that vanishes at the outer wall is $\psi\propto L+D-x$, with $\psi'/\psi=-1/D$ at the interface. Matching gives $k_0\cot k_0L=-m_w/(m_bD)$, and since $\cot(\pi/2+a)=-\tan a$,
\begin{equation}
k_0L=\frac{\pi}{2}+\arctan\frac{m_w}{m_bk_0D}.
\end{equation}
The outer wall forces a slope on the wave, and the mass returns with it. For $D=10$ nm the arctangent is 0.041 and the width is 1.11 nm, 2.6\% above $L_{\min}$. As $D\to\infty$ the earlier result is recovered.

\subsection{A first wall of finite height}

Replace the hard wall by a step of height $U>V_0$ and mass $m_L$. The wave decays to the left with $\kappa_L=\sqrt{2m_L(U-E)}/\hbar$, and in the channel it is $\sin(kx+\varphi)$. Matching at $x=0$ gives $k\cot\varphi/m_w=\kappa_L/m_L$. At threshold the slope still vanishes at $x=L$, so $k_0L+\varphi=\pi/2$ and $\tan k_0L=\cot\varphi$. With $E=V_0$,
\begin{equation}
\tan k_0L=\frac{m_w\kappa_L}{m_Lk_0}
=\sqrt{\frac{m_w(U-V_0)}{m_LV_0}} .
\end{equation}
The mass $m_L$ of the high wall matters, because the wave still has a slope there, but $m_b$ remains absent. For $U\to\infty$ the quarter wave returns. For $U\to V_0$ the minimum width goes to zero, as expected for a well with equal barriers on both sides.

For SiO$_2$, rough values are $U=3.5$ eV and $m_L=0.40\,m_0$. The root is $\sqrt{0.20\times3.1/(0.40\times0.40)}=1.97$, its arctangent is 1.10, and the minimum width is 0.76 nm. This is 30\% below the hard-wall value. The figure is only as good as the inputs: $U=3.0$ eV with $m_L=0.50\,m_0$ gives 0.70 nm, and $U=4.0$ eV with $m_L=0.30\,m_0$ gives 0.82 nm.

\section{The real layers}

Oxide transistor channels a few nanometres thick are made, and the 2.0 nm channel above is of that kind. In this model it lies between $L_{\min}$ and $3L_{\min}=3.25$ nm and holds one bound state. Of the width shifts computed here, the largest comes from the hard-wall assumption: the finite SiO$_2$ step moves 1.08 nm to 0.76 nm. The hard-wall value is therefore not a fabrication limit. With a layer spacing of roughly 0.3 nm it also spans fewer than four atomic layers, where a smooth effective-mass description is itself doubtful.

Other corrections follow, each taken alone with the hard wall kept. For the image charge only an energy is estimated, not a width shift:
\begin{itemize}
\item \textit{Nonparabolic band.} If $E(1+\alpha E)=\hbar^2k^2/2m_w$ with a rough $\alpha=0.4$ eV$^{-1}$, the threshold wavevector is $k_0\sqrt{1+\alpha V_0}$ and the width falls by 7\%, to 1.01 nm.
\item \textit{Disorder in the band offset.} A change of $V_0$ by $\pm50$ meV gives widths from 1.02 to 1.16 nm.
\item \textit{Gate field.} A field $F=0.5$ MV/cm confined to the channel and pulling the electron toward SiO$_2$ lowers the width by 2\%. If such a field continued through an unlimited barrier, the potential would rise without end and there would be a bound state at any $L$.
\item \textit{Image charge.} The channel has the larger dielectric constant (roughly 9, against 3.9 for SiO$_2$), so the image repels the electron from the SiO$_2$. The energy is 29 meV at the middle of a channel of width $L_{\min}$, or 7\% of $V_0$, and it acts to increase the required width. This energy does not fix the size of the shift. The repulsion falls off only as $1/x$ and continues into the barrier, so the wave at threshold has a slope at the interface and $m_b$ enters the minimum width again.
\end{itemize}

If the gate field ends on the channel electrons, their sheet density in Gaussian units is $n=\epsilon F/4\pi e$, where $\epsilon$ is the channel's dielectric constant. This is $2.5\times10^{12}$ cm$^{-2}$. The Fermi energy of one spin-degenerate subband is $\pi\hbar^2n/m_\parallel$, where $1/m_\parallel$ is the average of $1/m(x)$ over the bound state. It lies between 18 meV, for a state wholly in the barrier, and 30 meV, for a state wholly in the channel. That is well below the 176 meV hard-wall binding of the 2.0 nm channel, but far above the 0.16 meV binding at $1.01L_{\min}$. Both bindings are zero-field values. At $1.01L_{\min}$ the state lies mostly in the barrier, so the field cannot end inside the channel. It enters the barrier and bends it, and the flat-barrier model no longer applies. The electrons are then held by the field as much as by the step, and most of them lie in the barrier. A width just above threshold is thus enough for a bound state, but not for keeping this density in the channel. The field in the SiO$_2$ is 1.15 MV/cm, far below its breakdown field of roughly 10 MV/cm. The numerical output lists the main values.

\section*{Computed results}
\begin{verbatim}
Well mass: 0.20 m0
Barrier mass: 0.34 m0
Barrier height V0: 0.40 eV
hbar^2/(2 m0): 0.03810 eV nm^2
k0: 1.4491 1/nm
Minimum width L_min: 1.0840 nm
Minimum width L_min: 10.84 angstrom
Second-state threshold 3 L_min: 3.252 nm
Threshold by diagonalization, m_b=0.10 m0: 1.0840 nm
Threshold by diagonalization, m_b=0.34 m0: 1.0840 nm
Threshold by diagonalization, m_b=1.00 m0: 1.0840 nm
Bound states at L/L_min = 0.9, 1.1, 2.9, 3.1: 0 1 1 2
Example channel width: 2.0 nm
Binding in example channel, m_b=0.10 m0: 134.7 meV
Binding in example channel, m_b=0.34 m0: 176.1 meV
Binding in example channel, m_b=1.00 m0: 208.2 meV
Binding at 1.01 L_min, matching equation: 0.1610 meV
Binding at 1.01 L_min, leading law: 0.1678 meV
kT at 300 K: 25.9 meV
Width where binding equals kT: 1.263 nm
Neglected effects (change relative to L_min in brackets)
SiO2 step height, rough: 3.5 eV
SiO2 mass, rough: 0.40 m0
L_min with finite SiO2 step: 0.760 nm (-29.9 %)
Barrier thickness: 10 nm
L_min with this thickness and outer hard wall: 1.112 nm (+2.6 %)
L_min with in-plane energy kT: 1.099 nm (+1.4 %)
Nonparabolicity, rough: 0.4 1/eV
L_min with nonparabolic well: 1.006 nm (-7.2 %)
Offset spread, rough: 50 meV
L_min, offset lowered by spread: 1.159 nm (+6.9 %)
L_min, offset raised by spread: 1.022 nm (-5.7 %)
Gate field in channel: 0.50 MV/cm
L_min with this field in the well only: 1.063 nm (-1.9 %)
Dielectric constant of channel, rough: 9.0 (no unit)
Dielectric constant of SiO2, rough: 3.9 (no unit)
Field in SiO2: 1.15 MV/cm
Sheet density from field: 2.49 1e12/cm2
Fermi energy of that density: 29.8 meV
Image energy at mid-well, L = L_min: 29.2 meV
Atomic layer spacing, rough: 0.3 nm
Atomic layers in L_min: 3.6 layers
\end{verbatim}
